# Thickness-mode impedance and coupling from the resonance spacing

In a one-dimensional model with a single displacement component, the impedance of a piezoelectric plate with electrodes on both faces has zeros and poles set by elastic standing waves across the thickness. The problems below derive this impedance, turn the spacing of its first zero and first pole into a coupling factor, and apply the result to a model plate at 100 MHz.

**Premises and conventions**

- The plate fills $-d/2<z<d/2$ and has electrode area $A$. All fields depend on $z$ and time alone, so edge effects are left out of the model.
- One displacement component $u(z)$ couples to the field along $z$. Its strain is $S=\partial u/\partial z$, and $T$ is the matching stress component on a face normal to $z$.
- The material is linear and lossless, with no free charge inside. Its density is $\rho$, its stiffness at constant electric field is $c^E>0$, its permittivity at constant strain is $\varepsilon>0$, and its piezoelectric stress constant is a real $e\neq 0$.
- The electrodes are massless and perfectly conducting. The outer faces are free, so $T(\pm d/2)=0$.
- The electric field is quasi-static, $E=-\partial\phi/\partial z$.
- Oscillating quantities are phasors with the factor $e^{j\omega t}$, where $j^2=-1$ and $\omega=2\pi f>0$.

The constitutive equations are

$$T=c^E S-eE,\qquad D=eS+\varepsilon E .$$

## Problem 1: The stiffened plate

Rewrite the constitutive equations with $S$ and $D$ as independent variables. Define the coupling factor by $k_t^2=e^2/(\varepsilon c)$, where $c$ is the stiffness at constant $D$, and find the interval in which $k_t^2$ lies.

### Solution

The second constitutive equation gives

$$E=\frac{D-eS}{\varepsilon}.$$

Inserting this into the first one gives

$$T=c^E S-\frac{e}{\varepsilon}(D-eS)=\left(c^E+\frac{e^2}{\varepsilon}\right)S-\frac{e}{\varepsilon}D .$$

With the abbreviations

$$c=c^E+\frac{e^2}{\varepsilon},\qquad h=\frac{e}{\varepsilon},$$

the pair becomes

$$T=cS-hD,\qquad E=\frac{D}{\varepsilon}-hS .$$

The stiffness $c$ exceeds $c^E$ because $e^2/\varepsilon$ is positive. This difference equals $k_t^2c$ by the definition of $k_t^2$, so

$$c^E=c\,(1-k_t^2).$$

Both stiffnesses are positive and $e\neq0$, hence $0<k_t^2<1$. The definition can also be written $k_t^2=h^2\varepsilon/c$, which is the form that appears in the impedance.

## Problem 2: The standing wave driven by the charge

The electrodes impose a displacement field of amplitude $D$. Find $u(z)$ in the plate with free faces.

### Solution

There is no free charge inside the plate, so Gauss's law reads $\partial D/\partial z=0$. The amplitude $D$ is therefore the same at every $z$, and it drops out of the stress gradient:

$$-\rho\omega^2u=\frac{\partial T}{\partial z}=c\,\frac{\partial^2u}{\partial z^2}.$$

The wave speed belongs to the stiffened constant $c$. With

$$v=\sqrt{\frac{c}{\rho}},\qquad q=\frac{\omega}{v},\qquad p=\frac{qd}{2}=\frac{\omega d}{2v},$$

the general solution is $u=a\sin qz+b\cos qz$. The condition $T=0$ at $z=\pm d/2$ requires

$$cq\,(a\cos p\mp b\sin p)=hD .$$

The difference and the half-sum of these two equations are

$$b\sin p=0,\qquad cq\,a\cos p=hD .$$

For $\sin p\neq0$ the even part vanishes. For $\sin p=0$ an even part may be present, but it moves both faces by the same amount. Its strain then integrates to zero across the plate and adds nothing to the voltage, so $b=0$ can be used throughout the electrical calculation.

For $\cos p\neq0$ the driven wave is

$$u(z)=\frac{hD}{cq}\,\frac{\sin qz}{\cos p},\qquad S(z)=\frac{hD}{c}\,\frac{\cos qz}{\cos p}.$$

For $\cos p=0$ the half-sum forces $D=0$ while $a$ stays free. The plate can then vibrate without any charge on its electrodes.

## Problem 3: The impedance

Find the impedance $Z=V/I$ between the electrodes.

### Solution

Let $V$ be the potential of the electrode at $-d/2$ minus that of the electrode at $+d/2$. Then

$$V=\int_{-d/2}^{d/2}E\,dz=\frac{Dd}{\varepsilon}-h\left[u(d/2)-u(-d/2)\right].$$

The wave of Problem 2 has the face displacement difference

$$u(d/2)-u(-d/2)=\frac{2hD}{cq}\tan p=\frac{hDd}{c}\,\frac{\tan p}{p},$$

where the last step uses $q=2p/d$. The voltage is therefore

$$V=\frac{Dd}{\varepsilon}\left(1-\frac{h^2\varepsilon}{c}\,\frac{\tan p}{p}\right)=\frac{Dd}{\varepsilon}\left(1-k_t^2\,\frac{\tan p}{p}\right).$$

The field inside the metal is zero, and $D$ points from the electrode at $-d/2$ into the plate. By Gauss's law this electrode carries the charge $DA$, and the current flowing into it is $I=j\omega DA$. With the clamped capacitance $C_0=\varepsilon A/d$, the quotient is

$$\boxed{Z=\frac{1}{j\omega C_0}\left(1-k_t^2\,\frac{\tan p}{p}\right),\qquad p=\frac{\omega d}{2v}}$$

The impedance is purely imaginary, $Z=jX$, as the lossless premise requires. If the strain is held at zero, the voltage is $Dd/\varepsilon$ and the capacitor $C_0$ alone remains. This is the meaning of the word "clamped".

## Problem 4: A check at low frequency

Find the capacitance of the plate for $\omega\to0$ from the impedance. Confirm it from the constitutive equations without using a wave.

### Solution

Since $\tan p/p\to1$ for $p\to0$, the bracket in $Z$ tends to $1-k_t^2$. The plate then acts as the capacitor

$$C_{\mathrm{free}}=\frac{C_0}{1-k_t^2}.$$

In the static limit the stress gradient vanishes. The free faces then make $T=0$ everywhere, and the first constitutive equation gives $S=eE/c^E$. Inserting this strain into the second one gives

$$D=\left(\varepsilon+\frac{e^2}{c^E}\right)E .$$

Problem 1 supplies $e^2=\varepsilon c\,k_t^2$ and $c^E=c(1-k_t^2)$, so

$$\varepsilon+\frac{e^2}{c^E}=\varepsilon\left(1+\frac{k_t^2}{1-k_t^2}\right)=\frac{\varepsilon}{1-k_t^2}.$$

Multiplying by $A/d$ reproduces $C_{\mathrm{free}}$. The agreement fixes both the sign and the size of the piezoelectric term in $Z$ at low frequency.

## Problem 5: Where the zeros and poles lie

Call a frequency with $Z=0$ a series resonance and a pole of $Z$ at $\omega>0$ a parallel resonance. Locate both kinds and show how they alternate.

### Solution

**Poles.** The bracket diverges where $\cos p=0$, that is, at $p=n\pi/2$ with odd $n$. The lowest parallel resonance has $p=\pi/2$, so

$$f_p=\frac{v}{2d}.$$

The others lie at $nf_p$ with $n=3,5,\dots$. These are the frequencies at which Problem 2 found vibration without electrode charge: a voltage is present, but no current flows.

**Zeros.** The bracket vanishes where

$$p\cot p=k_t^2 .$$

The left side has the derivative

$$\frac{d}{dp}(p\cot p)=\cot p-\frac{p}{\sin^2p}=\frac{\sin2p-2p}{2\sin^2p},$$

which is negative for $p>0$ because $\sin2p<2p$.

On $0<p<\pi/2$ the function $p\cot p$ falls from 1 to 0. It takes the value $k_t^2$ once, since $0<k_t^2<1$. This crossing is the fundamental series resonance $f_s$, and it lies below $f_p$.

For each odd $n\ge3$, the function falls from $+\infty$ to 0 on the interval $(n-1)\pi/2<p<n\pi/2$. It again takes the value $k_t^2$ once, and this gives the series resonance $f_{s,n}$ just before the pole in order of frequency. In the intervals between an odd multiple of $\pi/2$ and the next even one, the cotangent is negative and no zero exists. At the even multiples the bracket equals 1. Zeros and poles therefore alternate, beginning with $f_s$.

**Sign of the reactance.** From Problem 3,

$$X=-\frac{1}{\omega C_0}\left(1-k_t^2\,\frac{\tan p}{p}\right).$$

Below $f_s$ the inequality $p\cot p>k_t^2$ makes the bracket positive, so $X<0$ and the plate is capacitive. Between $f_s$ and $f_p$ the inequality is reversed, so $X>0$ and the plate is inductive.

## Problem 6: Coupling from two frequencies

Express $k_t^2$ through $f_s$ and $f_p$. Extend the formula to the overtones and compare their resonance spacings.

### Solution

Since $p$ is proportional to frequency and equals $\pi/2$ at $f_p$,

$$p=\frac{\pi}{2}\,\frac{f}{f_p}.$$

Thickness and wave speed have dropped out. The condition for a zero at $f_s$ becomes

$$k_t^2=\frac{\pi}{2}\,\frac{f_s}{f_p}\cot\left(\frac{\pi}{2}\,\frac{f_s}{f_p}\right).$$

The identity $\cot x=\tan(\pi/2-x)$ brings in the spacing:

$$\boxed{k_t^2=\frac{\pi}{2}\,\frac{f_s}{f_p}\tan\left(\frac{\pi}{2}\,\frac{f_p-f_s}{f_p}\right)}$$

For odd $n$ the identity $\cot x=\tan(n\pi/2-x)$ holds as well. With $f_{s,1}=f_s$ and the spacing $\Delta_n=nf_p-f_{s,n}$, the same condition reads

$$k_t^2=\frac{\pi}{2}\left(n-\frac{\Delta_n}{f_p}\right)\tan\left(\frac{\pi\Delta_n}{2f_p}\right),\qquad 0<\Delta_n<f_p .$$

At fixed $\Delta_n$ the right side grows with $n$. At fixed $n$ it grows with $\Delta_n$, because $p\cot p$ falls with $p$ and a larger spacing means a smaller $p$. The left side is the same for all $n$, so $\Delta_n$ must shrink as $n$ grows. A measured overtone pair thus gives a second determination of the same $k_t^2$ within the model.

## Problem 7: Small spacing and reading errors

Write $\delta=(f_p-f_s)/f_p$. Expand $k_t^2$ to second order in $\delta$. Then find its standard uncertainty when $f_s$ and $f_p$ have independent standard uncertainties of equal size $\sigma$, to first order in $\sigma$.

### Solution

With $f_s/f_p=1-\delta$, the boxed formula becomes

$$k_t^2=\frac{\pi}{2}(1-\delta)\tan\frac{\pi\delta}{2}.$$

The tangent contributes $\pi\delta/2$ and no quadratic term, hence

$$k_t^2=\frac{\pi^2}{4}\left(\delta-\delta^2\right)+O(\delta^3).$$

The slope of the full formula is

$$G=\frac{dk_t^2}{d\delta}=\frac{\pi^2}{4}\,\frac{1-\delta}{\cos^2(\pi\delta/2)}-\frac{\pi}{2}\tan\frac{\pi\delta}{2}.$$

Since $\delta=1-f_s/f_p$, the two partial derivatives are

$$\frac{\partial k_t^2}{\partial f_s}=-\frac{G}{f_p},\qquad
\frac{\partial k_t^2}{\partial f_p}=G\,\frac{f_s}{f_p^2}.$$

Independent errors add in quadrature:

$$\sigma(k_t^2)=\frac{G\sigma}{f_p}\sqrt{1+\left(\frac{f_s}{f_p}\right)^2}.$$

A common scale factor in both frequencies leaves $\delta$ unchanged. An error in the calibration of the frequency axis that multiplies both readings alike therefore cancels from $k_t^2$.

## Problem 8: A thickness-mode plate at 100 MHz

A model plate serves as a thickness-mode resonator. Its readings are $f_s=$ 97 MHz and $f_p=$ 100 MHz, each with an independent standard uncertainty of 0.01 MHz. The plate is 33 µm thick and has square electrodes with a side of 1 mm. The density is assumed to be 5000 kg/m³ and the relative permittivity at constant strain is assumed to be 30. The premises listed at the top apply.

Find the coupling factor, the material constants of the model, the reactance midway between the two resonances, and the series resonance that belongs to the third overtone.

### Solution

**Coupling.** The relative spacing is $\delta=$ 0.0300. The boxed formula of Problem 6 gives

$k_t^2=$ 0.0719, with a standard uncertainty of 0.0003,

and hence $k_t=$ 0.268. The linear term $\pi^2\delta/4$ alone would give 0.0740, which is larger. The second-order expression gives 0.0718. The assumed density and permittivity do not enter any of these values.

**Elastic and piezoelectric constants.** The parallel resonance fixes the wave speed,

$v=2df_p=$ 6600 m/s.

The remaining constants depend on the assumed parameters and belong to the model plate:

| Quantity | Formula | Value |
|---|---|---|
| Stiffness at constant $D$ | $c=\rho v^2$ | 218 GPa |
| Stiffness at constant $E$ | $c^E=c(1-k_t^2)$ | 202 GPa |
| Piezoelectric constant | $\lvert e\rvert=\sqrt{k_t^2\,\varepsilon c}$ | 2.04 C/m² |
| Clamped capacitance | $C_0=\varepsilon A/d$ | 8.05 pF |
| Low-frequency capacitance | $C_0/(1-k_t^2)$ | 8.67 pF |

The sign of $e$ stays open, because the impedance contains $e^2$ alone.

**Reactance between the resonances.** At the midpoint $f=(f_s+f_p)/2=$ 98.50 MHz, the phase variable is $p=$ 1.547. The reactance formula of Problem 5 gives

$X=$ 195 Ω.

It is positive, so the plate is inductive there. The clamped capacitor alone would have the reactance −201 Ω at the same frequency.

**Third overtone.** The pole lies at $3f_p=$ 300 MHz. Solving $p\cot p=k_t^2$ on $\pi<p<3\pi/2$ gives $p=$ 4.6971 and

$f_{s,3}=\dfrac{2p}{\pi}f_p=$ 299.03 MHz.

The overtone spacing is $\Delta_3=$ 0.974 MHz, compared with $\Delta_1=$ 3 MHz for the fundamental. The smaller overtone spacing corresponds to the same coupling factor: inserting $f_{s,3}$ into the overtone formula of Problem 6 returns $k_t^2=$ 0.0719.